# Negative effective repulsion from linear coupling to a relaxing mode: verification in Python

```python
"""
Result under test: a localized level with n = 0, 1, 2 electrons and energy
    E(n,Q) = eps*n + U*n*(n-1)/2 - g*Q*n + K*Q**2/2
has relaxed repulsion E2 + E0 - 2*E1 = U - g**2/K.
eps: level energy at Q=0 (eV, from valence edge); U: frozen-nuclei repulsion;
g: linear coupling (eV/nm); K: stiffness (eV/nm^2); Q: displacement (nm).
Charge states: D+ (n=0), D0 (n=1), D- (n=2).
The example uses assumed values, with a Si dangling bond in silicon nitride in
mind. They are not derived for that defect, and the sign of its relaxed
repulsion is not established here: doubling K alone would make it positive.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize, minimize_scalar

eps, U, g, K = 3.1, 0.5, 20.0, 500.0
gap, mass_u = 5.0, 28.0
field_MV_cm = 5.0
field = field_MV_cm * 0.1               # V/nm, hence eV/nm on unit charge
tunnel_mass = 0.5                       # electron masses
hybrid = 0.3                            # eV
eps_r, density = 7.0, 1.0e18            # static permittivity, cm^-3
kB = const.k / const.e
omega = np.sqrt(K * const.e * 1e18 / (mass_u * const.atomic_mass))
quantum = const.hbar * omega / const.e
q_zero = np.sqrt(quantum / (2 * K))
relax = g**2 / K
U_eff = U - relax


def site_energy(n, q, coupling=g):
    return eps*n + U*n*(n-1)/2 - coupling*q*n + K*q*q/2


def minimum(function, low=-0.1, high=0.3):
    return minimize_scalar(function, bounds=(low, high), method="bounded",
                           options={"xatol": 1e-10})


def relaxed_repulsion(energy):
    e = [minimum(lambda q, n=n: energy(n, q)).fun for n in range(3)]
    return e[2] + e[0] - 2*e[1]


# Classical relaxation by numerical minimization
minima = [minimum(lambda q, n=n: site_energy(n, q)) for n in range(3)]
E = [m.fun for m in minima]
Q = [m.x for m in minima]
assert abs(E[2] + E[0] - 2*E[1] - U_eff) < 1e-8
for n in range(3):
    assert abs(Q[n] - n*g/K) < 1e-6
    assert abs(E[n] - (eps*n + U*n*(n-1)/2 - n*n*relax/2)) < 1e-8

# Several coupled modes, general positive stiffness matrix
rng = np.random.default_rng(4)
root = rng.normal(size=(3, 3))
K_matrix = root @ root.T + 2*np.eye(3)
g_vector = rng.normal(size=3)
multi = []
for n in range(3):
    fit = minimize(lambda q: eps*n + U*n*(n-1)/2 - n*(g_vector @ q)
                   + q @ K_matrix @ q / 2, np.ones(3))
    multi.append(fit.fun)
multi_formula = U - g_vector @ np.linalg.solve(K_matrix, g_vector)
assert abs(multi[2] + multi[0] - 2*multi[1] - multi_formula) < 1e-6

# Quantum oscillator, diagonalized in the undisplaced number basis
basis = 300
ladder = np.diag(np.sqrt(np.arange(1, basis)), 1)
position = q_zero * (ladder + ladder.T)
oscillator = np.diag(quantum * (np.arange(basis) + 0.5))


def quantum_states(n, coupling=g, stiffness=K):
    h = oscillator - coupling*n*position
    h = h + (stiffness-K)/2 * (position @ position)
    h = h + (eps*n + U*n*(n-1)/2)*np.eye(basis)
    return np.linalg.eigh(h)


states = [quantum_states(n) for n in range(3)]
levels = [s[0] for s in states]
for n in range(3):
    expected = E[n] + quantum*(np.arange(6) + 0.5)
    assert np.max(np.abs(levels[n][:6] - expected)) < 1e-7
quantum_U = levels[2][0] + levels[0][0] - 2*levels[1][0]
assert abs(quantum_U - U_eff) < 1e-7

# Mean energy change on sudden removal of one electron from relaxed D-
overlap = states[1][1].T @ states[2][1][:, 0]
vertical_change = np.sum(overlap**2 * levels[1]) - levels[2][0]
assert abs(vertical_change + eps + U - 2*relax) < 1e-7

# Charge levels and Fermi-level scan, for negative and positive repulsion
level_plus_zero = E[1] - E[0]
level_zero_minus = E[2] - E[1]
level_plus_minus = (E[2] - E[0]) / 2
assert abs(level_plus_zero - (eps - relax/2)) < 1e-8
assert abs(level_zero_minus - (eps + U - 1.5*relax)) < 1e-8
assert abs(level_plus_minus - (eps + U/2 - relax)) < 1e-8
fermi_grid = np.linspace(0, gap, 10001)


def neutral_window(ground):
    free = np.array([ground[n] - n*fermi_grid for n in range(3)])
    return np.count_nonzero(np.argmin(free, axis=0) == 1) \
        * (fermi_grid[1] - fermi_grid[0])


assert neutral_window([x[0] for x in levels]) == 0
weak_g = np.sqrt(0.3*K)
weak_ground = [quantum_states(n, weak_g)[0][0] for n in range(3)]
# The scan resolves the window only to about one grid spacing.
assert abs(neutral_window(weak_ground) - (U - weak_g**2/K)) < 0.0011

# Barrier for D0 + D0 -> D- + D+ on classical surfaces
unit = g/K


def neutral_pair(x):
    return site_energy(1, unit*x[0]) + site_energy(1, unit*x[1])


def charged_pair(x):
    return site_energy(2, unit*x[0]) + site_energy(0, unit*x[1])


seam = minimize(neutral_pair, [1.5, 0.4], method="SLSQP",
                constraints={"type": "eq", "fun": lambda x:
                             charged_pair(x) - neutral_pair(x)},
                options={"ftol": 1e-12})
assert seam.success
barrier = seam.fun - 2*E[1]
assert abs(barrier - K*U**2/(4*g**2)) < 1e-6
vertical_pair = charged_pair([1, 1]) - neutral_pair([1, 1])
assert abs(vertical_pair - U) < 1e-10


# Thermal fractions from explicit sums over quantum levels
def neutral_fraction(temperature, fermi):
    weights = [(1, 2, 1)[n] * np.sum(np.exp(
        -(levels[n] - n*fermi)/(kB*temperature))) for n in range(3)]
    return weights[1] / sum(weights)


fractions = []
for temperature in (300.0, 673.0):
    value = neutral_fraction(temperature, level_plus_minus)
    formula = 1/(1 + np.exp(-U_eff/(2*kB*temperature)))
    assert abs(value/formula - 1) < 1e-5
    nearby = [neutral_fraction(temperature, level_plus_minus + d)
              for d in np.linspace(-0.4, 0.4, 41)]
    assert max(nearby) <= value*(1 + 1e-8)
    fractions.append(value)

# Stiffness changing by 10 percent per electron, force at Q=0 held fixed
stiff_results, zero_results = [], []
for change in (-0.1, 0.1):
    k = [K*(1 + change*n) for n in range(3)]
    classical = relaxed_repulsion(lambda n, q: site_energy(n, q)
                                  + (k[n]-K)*q*q/2)
    assert abs(classical - (U + g*g/k[1] - 2*g*g/k[2])) < 1e-7
    ground = [quantum_states(n, stiffness=k[n])[0][0] for n in range(3)]
    full = ground[2] + ground[0] - 2*ground[1]
    zero = quantum/2*(np.sqrt(k[2]/K) + 1 - 2*np.sqrt(k[1]/K))
    assert abs(full - classical - zero) < 1e-6
    stiff_results.append(full)
    zero_results.append(full - classical)

# Cubic energy equal to 10 percent of harmonic energy at the D- geometry
cubic_results = []
for sign in (-1, 1):
    cubic = sign*0.1*K/(2*Q[2])
    cubic_results.append(relaxed_repulsion(
        lambda n, q: site_energy(n, q) + cubic*q**3))

# Uniform field along either direction of the mode, unit moving charge
field_results = []
for f in (-field, field):
    value = relaxed_repulsion(lambda n, q: site_energy(n, q) - (1-n)*f*q)
    assert abs(value - (U - (g-f)**2/K)) < 1e-7
    field_results.append(value)

# Many-electron model: defect, filled valence and empty conduction orbital
lower = np.array([[0., 1.], [0., 0.]])
parity = np.diag([1., -1.])
annihilate = []
for k_orb in range(6):
    op = np.eye(1)
    for j in range(6):
        factor = parity if j < k_orb else lower if j == k_orb else np.eye(2)
        op = np.kron(op, factor)
    annihilate.append(op)
number = [a.T @ a for a in annihilate]
defect_number = number[0] + number[1]
total_number = np.rint(np.diag(sum(number))).astype(int)


def hybrid_repulsion(v):
    h = eps*defect_number + U*number[0] @ number[1]
    h = h + gap*(number[4] + number[5])
    for spin in range(2):
        for other in (2, 4):
            hop = annihilate[spin].T @ annihilate[other+spin]
            h = h + v*(hop + hop.T)
    energies = []
    for electrons in (2, 3, 4):
        index = np.flatnonzero(total_number == electrons)
        block = h[np.ix_(index, index)]
        coupling = g*defect_number[np.ix_(index, index)]
        energies.append(minimum(lambda q: np.linalg.eigvalsh(
            block - q*coupling)[0] + K*q*q/2, -0.05, 0.14).fun)
    return energies[2] + energies[0] - 2*energies[1]


assert abs(hybrid_repulsion(0.0) - U_eff) < 1e-7
small = 0.1
second_order = small**2*(-2/eps - 2/(gap - eps - U + g*Q[2])
                         + 2/(gap - eps + g*Q[1])
                         + 2/(eps + U - g*Q[1]))
# Fourth-order terms in the small hopping set this tolerance.
assert abs(hybrid_repulsion(small) - U_eff - second_order) < 5e-5
hybrid_result = hybrid_repulsion(hybrid)

# Attraction between opposite unit charges at a distance density**(-1/3);
# randomly placed nearest neighbours are closer on average (about 0.55 of this)
spacing = (density*1e6)**(-1/3)*1e9
attraction = const.e/(4*np.pi*const.epsilon_0*eps_r*spacing*1e-9)


# Tunnelling through a triangular barrier
def tunnel_exponent(depth):
    return (4*np.sqrt(2*tunnel_mass*const.m_e)*(depth*const.e)**1.5
            / (3*const.hbar*const.e*field*1e9))


depth = gap + vertical_change
kappa = np.sqrt(2*tunnel_mass*const.m_e*const.e)/const.hbar*1e-9
integral = quad(lambda x: 2*kappa*np.sqrt(max(depth-field*x, 0)),
                0, depth/field)[0]
assert abs(integral/tunnel_exponent(depth) - 1) < 1e-6

# Thermal spread of Q, checked against the quantum level sum
variance = q_zero**2/np.tanh(quantum/(2*kB*300))
boltz = np.exp(-(levels[2]-levels[2][0])/(kB*300))
vectors = states[2][1]
mean_q = np.sum(vectors*(position @ vectors), axis=0)
mean_q2 = np.sum((position @ vectors)**2, axis=0)
average = boltz @ mean_q/boltz.sum()
spread = boltz @ mean_q2/boltz.sum() - average**2
assert abs(spread/variance - 1) < 1e-5
best = minimum(lambda q: (q-Q[2])**2/(2*variance)
               + tunnel_exponent(gap-eps-U+g*q), -0.06, Q[2])
attempt = omega/(2*np.pi)
log_tunnel = np.log10(attempt) - best.fun/np.log(10)
thermal_depth = gap - level_zero_minus
# Loose upper bound on emission from D-: the relaxed depth alone is used, and
# the penalty for the change of geometry, which lowers the rate greatly, is omitted.
log_emission = [np.log10(attempt) - thermal_depth/(kB*t*np.log(10))
                for t in (300.0, 673.0)]


def show(label, value, unit_name="eV", digits=4):
    print(f"{label}: {value:.{digits}f} {unit_name}")


print("Illustrative model with assumed parameters: Si dangling bond in silicon nitride")
show("Frozen repulsion U", U)
show("Coupling g", g, "eV/nm", 1)
show("Stiffness K", K, "eV/nm^2", 1)
show("Level eps above valence edge", eps)
show("Band gap", gap)
show("Mode mass", mass_u, "u", 1)
show("Phonon quantum", quantum*1000, "meV", 2)
show("Critical coupling sqrt(U K)", np.sqrt(U*K), "eV/nm", 2)
show("Relaxation term g^2/K", relax)
show("Relaxed repulsion, classical", E[2]+E[0]-2*E[1])
show("Relaxed repulsion, quantum", quantum_U)
for n, name in enumerate(("D+", "D0", "D-")):
    print(f"{name}: Q = {Q[n]:.4f} nm, relaxed E = {E[n]:.4f} eV")
show("Level (+/0)", level_plus_zero)
show("Level (0/-)", level_zero_minus)
show("Level (+/-)", level_plus_minus)
show("Contrast coupling", weak_g, "eV/nm", 3)
show("Contrast neutral window from scan", neutral_window(weak_ground), digits=3)
show("Vertical cost of D0 pair transfer", vertical_pair)
show("Classical D0 pair transfer barrier", barrier)
show("Vertical depth of D- below conduction edge", depth)
show("Relaxed depth of D- below conduction edge", thermal_depth)
show("Maximum neutral fraction, 300 K", 100*fractions[0], "%", 3)
show("Maximum neutral fraction, 673 K", 100*fractions[1], "%", 2)
show("U_eff, K softer 10% per electron", stiff_results[0])
show("U_eff, K stiffer 10% per electron", stiff_results[1])
show("Zero-point part, softer", zero_results[0]*1000, "meV", 3)
show("Zero-point part, stiffer", zero_results[1]*1000, "meV", 3)
show("U_eff, cubic term -10% at D-", cubic_results[0])
show("U_eff, cubic term +10% at D-", cubic_results[1])
show("Field magnitude", field_MV_cm, "MV/cm", 1)
show("U_eff, field toward negative Q", field_results[0])
show("U_eff, field toward positive Q", field_results[1])
show("Hybridization matrix element", hybrid)
show("U_eff with hybridization", hybrid_result)
show("Relative permittivity", eps_r, "(dimensionless)", 1)
print(f"Defect density: {density:.1e} cm^-3")
show("Inverse cube root of defect density", spacing, "nm", 2)
show("Charged-pair attraction magnitude at that distance", attraction)
show("Tunnelling mass", tunnel_mass, "electron masses", 2)
show("Tunnelling exponent at fixed D- geometry", integral, "(dimensionless)", 2)
show("Least exponent with vibration, 300 K", best.fun, "(dimensionless)", 2)
show("log10 tunnelling rate with phonon-frequency prefactor / s^-1, 300 K", log_tunnel, "(dimensionless)", 1)
show("Loose upper bound on log10 D- emission rate / s^-1, 300 K", log_emission[0],
     "(dimensionless)", 1)
show("Loose upper bound on log10 D- emission rate / s^-1, 673 K", log_emission[1],
     "(dimensionless)", 1)
print("all good")
```

Output:

```
Illustrative model with assumed parameters: Si dangling bond in silicon nitride
Frozen repulsion U: 0.5000 eV
Coupling g: 20.0 eV/nm
Stiffness K: 500.0 eV/nm^2
Level eps above valence edge: 3.1000 eV
Band gap: 5.0000 eV
Mode mass: 28.0 u
Phonon quantum: 27.32 meV
Critical coupling sqrt(U K): 15.81 eV/nm
Relaxation term g^2/K: 0.8000 eV
Relaxed repulsion, classical: -0.3000 eV
Relaxed repulsion, quantum: -0.3000 eV
D+: Q = -0.0000 nm, relaxed E = 0.0000 eV
D0: Q = 0.0400 nm, relaxed E = 2.7000 eV
D-: Q = 0.0800 nm, relaxed E = 5.1000 eV
Level (+/0): 2.7000 eV
Level (0/-): 2.4000 eV
Level (+/-): 2.5500 eV
Contrast coupling: 12.247 eV/nm
Contrast neutral window from scan: 0.200 eV
Vertical cost of D0 pair transfer: 0.5000 eV
Classical D0 pair transfer barrier: 0.0781 eV
Vertical depth of D- below conduction edge: 3.0000 eV
Relaxed depth of D- below conduction edge: 2.6000 eV
Maximum neutral fraction, 300 K: 0.301 %
Maximum neutral fraction, 673 K: 7.00 %
U_eff, K softer 10% per electron: -0.6112 eV
U_eff, K stiffer 10% per electron: -0.1061 eV
Zero-point part, softer: -0.040 meV
Zero-point part, stiffer: -0.030 meV
U_eff, cubic term -10% at D-: -0.4678 eV
U_eff, cubic term +10% at D-: -0.2040 eV
Field magnitude: 5.0 MV/cm
U_eff, field toward negative Q: -0.3405 eV
U_eff, field toward positive Q: -0.2605 eV
Hybridization matrix element: 0.3000 eV
U_eff with hybridization: -0.2874 eV
Relative permittivity: 7.0 (dimensionless)
Defect density: 1.0e+18 cm^-3
Inverse cube root of defect density: 10.00 nm
Charged-pair attraction magnitude at that distance: 0.0206 eV
Tunnelling mass: 0.50 electron masses
Tunnelling exponent at fixed D- geometry: 50.20 (dimensionless)
Least exponent with vibration, 300 K: 43.72 (dimensionless)
log10 tunnelling rate with phonon-frequency prefactor / s^-1, 300 K: -6.2 (dimensionless)
Loose upper bound on log10 D- emission rate / s^-1, 300 K: -30.9 (dimensionless)
Loose upper bound on log10 D- emission rate / s^-1, 673 K: -6.7 (dimensionless)
all good
```
